**Gap-state pinning at a planar contact and at an end-bonded nanotube**

The program solves for the level u(z), the neutrality level minus the Fermi level, in a dense tube array and in one isolated tube on a flat metal; S = u/u0 measures pinning, with u0 the level without gap-state charge. It asserts that the electrostatic kernels agree with direct ring sums, and that the homogeneous planar solution agrees within 1% with S = 1/I0(2κl), where l is the gap-state decay length and 1/κ the screening length. It also asserts the 1/z² tail of the isolated tube, the potentials of a finite bundle and of a single row, and the midgap decay length. For transport it asserts flux conservation, the exponential fall of transmission through the array's persistent barrier, and a change below 10% for the tube when the region grows from 12 to 24 nm. The output shows S = 0.053 far from the metal in the array and 0.996 at 20 nm on the tube, although S on the tube dips to 0.51 near the contact. The model contains gap-state charge only, without mobile carriers or dopants. Within it, a hole kT below the Fermi level is transmitted through a 24 nm region with probability 0.086 in the tube and about 6×10⁻¹² in the array. The tube value can't be carried over to a real tube, because u0 = Δ puts the Fermi level at the valence band edge, where mobile holes matter. In an undoped tube their charge keeps the valence edge several kT below the Fermi level, so this hole has no band state to enter. In a tube doped to hold the far Fermi level at the band edge, the barrier is much thinner and the transmission is about 0.5. The parameters are round model values, the gap states have the midgap decay length at all energies, and the metal lead is an idealized gapless channel. The transmission also depends strongly on the assumed gap-state density D1.

## Numerical check

```python
"""
Result under test: gap-state charge at a planar contact (dense array of tubes)
shifts the bands by a step that persists, S(far) = 1/I0(2*kappa*l) in the
homogeneous limit, while at one isolated end-bonded tube the shift decays as
e*p/(4*pi*eps0*z^2), so that S(far) = 1 and only a thin barrier is left.

Symbols: z distance from a flat grounded metal; u(z) neutrality level minus
Fermi level; u0 the same without gap-state charge; S = u/u0 (linear model);
D1*exp(-z/l) gap states per energy and length of tube; R tube radius;
A array cell area; p dipole including the image; Delta half the band gap;
delta energy of the hole below the Fermi level.
Internal units: nm, eV, elementary charges. Kernels are multiplied by eps0.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ellipk, i0, j0

# ---------- parameters ----------
R = 0.6
velocity = 8.0e5
D1 = 1.0
pitch = 1.6
wide_pitch = 5.0
temperature = 300.0
hbar_v = const.hbar * velocity / const.e * 1e9
Delta = hbar_v / (3 * R)
l = hbar_v / (2 * Delta)
C = const.e / const.epsilon_0 * 1e9          # e^2/eps0 in eV nm
delta = const.k * temperature / const.e
u0 = Delta
A = pitch**2

h, N = 0.03, 420
z = (np.arange(N) + 0.5) * h
D = D1 * np.exp(-z / l)
g_max = 300.0


# ---------- electrostatic kernels ----------
def ring(d):
    """eps0 * potential on a ring from a coaxial ring of unit charge."""
    s2 = d**2 + 4 * R**2
    return ellipk(4 * R**2 / s2) / (2 * np.pi**2 * np.sqrt(s2))


def tube_modes():
    """Nodes and weights of the wave-number integral for one tube."""
    x, w = np.polynomial.legendre.leggauss(16)
    g = (np.arange(int(g_max))[:, None] + 0.5 + 0.5 * x).ravel()
    weights = np.tile(0.5 * w, int(g_max))
    return g, weights * j0(g * R)**2 / (4 * np.pi)


def array_modes(a):
    """Nonzero reciprocal-lattice lengths and weights of a square array."""
    b = 2 * np.pi / a
    m = int(g_max / b)
    i = np.arange(-m, m + 1)
    n2 = (i[:, None]**2 + i[None, :]**2).ravel()
    n2 = n2[(n2 > 0) & (n2 <= (g_max / b)**2)]
    n2, count = np.unique(n2, return_counts=True)
    g = b * np.sqrt(n2)
    return g, count * j0(g * R)**2 / (2 * g * a**2)


def mode_matrix(g, weight):
    """Kernel averaged over source and field cells, image included."""
    x = g * h
    smear = weight * (np.sinh(x / 2) / (x / 2))**2
    F = np.empty(2 * N)
    F[0] = np.sum(weight * 2 * (x - 1 + np.exp(-x)) / x**2)
    F[0] += 1 / (2 * np.pi**2 * R * h * g_max)   # wave numbers above g_max
    for k in range(1, 2 * N):
        F[k] = np.dot(smear, np.exp(-x * k))
    i = np.arange(N)
    return F[np.abs(i[:, None] - i)] - F[i[:, None] + i + 1]


def uniform_matrix(a):
    """Cell-averaged min(z,z')/area, the laterally uniform part."""
    return (np.minimum(z[:, None], z) - np.eye(N) * h / 6) / a**2


def solve(kernel):
    return np.linalg.solve(np.eye(N) + C * kernel * (D * h), np.full(N, u0))


# ---------- test: wave-number kernels against direct sums ----------
z1, z2 = 1.5, 0.6
g_t, w_t = tube_modes()
g_a, w_a = array_modes(pitch)
pair_t = np.exp(-g_t * (z1 - z2)) - np.exp(-g_t * (z1 + z2))
pair_a = np.exp(-g_a * (z1 - z2)) - np.exp(-g_a * (z1 + z2))
own = ring(z1 - z2) - ring(z1 + z2)
assert abs(np.dot(w_t, pair_t) / own - 1) < 1e-5

i = np.arange(-40, 41)
X, Y = np.meshgrid(i, i)
inside = (X**2 + Y**2 <= 1600) & (X**2 + Y**2 > 0)
sites = pitch * (X[inside] + 1j * Y[inside])
ang = np.exp(2j * np.pi * np.arange(16) / 16)
offsets = R * (ang[:, None] - ang[None, :]).ravel()
r2 = np.abs(sites[:, None] + offsets)**2
neighbours = np.sum(1 / np.sqrt(r2 + (z1 - z2)**2)
                    - 1 / np.sqrt(r2 + (z1 + z2)**2)) / (4 * np.pi * 256)
B_sites = np.sqrt((len(sites) + 1) * A / np.pi)
direct = own + neighbours + z1 * z2 / (A * B_sites)   # last: distant sites
fourier = z2 / A + np.dot(w_a, pair_a)
assert abs(fourier / direct - 1) < 2e-3

# ---------- self-consistent level profiles ----------
u_hom = solve(uniform_matrix(pitch))
u_arr = solve(uniform_matrix(pitch) + mode_matrix(g_a, w_a))
u_wide = solve(uniform_matrix(wide_pitch)
               + mode_matrix(*array_modes(wide_pitch)))
u_tube = solve(mode_matrix(g_t, w_t))

kappa = np.sqrt(C * D1 / A)
S_bessel = 1 / i0(2 * kappa * l)
S_hom = u_hom[-1] / u0
assert abs(S_hom / S_bessel - 1) < 0.01

# in the array, far from the metal, only the laterally uniform part acts
far_arr = u0 - C / A * np.sum(D * h * u_arr * z)
assert abs(far_arr - u_arr[-1]) < 1e-4

q = D * h * u_tube


def tube_level(zz):
    zz = np.atleast_1d(zz)[:, None]
    return u0 - C * np.sum(q * (ring(zz - z) - ring(zz + z)), axis=1)


# separate evaluation of the tube potential at a cell edge
assert abs(tube_level(66 * h)[0] - 0.5 * (u_tube[65] + u_tube[66])) < 1e-3

p = 2 * np.sum(q * z)
tail = C * p / (4 * np.pi)                  # eV nm^2
for zz in (40.0, 80.0):
    assert abs((u0 - tube_level(zz)[0]) * zz**2 / tail - 1) < 0.01

S_arr, S_wide = u_arr[-1] / u0, u_wide[-1] / u0
S_tube_20 = tube_level(20.0)[0] / u0
assert S_arr < S_wide < S_tube_20
assert S_arr < 0.2 and S_tube_20 > 0.99

# ---------- test: neighbours turn a dipole tail into a step ----------
d, B = l, 40.0
i = np.arange(-25, 26)
X, Y = np.meshgrid(i, i)
rr = pitch**2 * (X**2 + Y**2)[X**2 + Y**2 <= 625]


def pair_sum(r_squared, zz):
    return np.sum(1 / np.sqrt(r_squared + (zz - d)**2)
                  - 1 / np.sqrt(r_squared + (zz + d)**2)) / (4 * np.pi)


bundle = {}
for zz in (5.0, 40.0, 200.0):
    bundle[zz] = pair_sum(rr, zz) / (d / A)
    assert abs(bundle[zz] / (1 - zz / np.hypot(zz, B)) - 1) < 0.02
row = (pitch * np.arange(-20000, 20001.0))**2
for zz in (20.0, 40.0):
    assert abs(pair_sum(row, zz) / (d / (np.pi * pitch * zz)) - 1) < 0.01


# ---------- two-band transmission from a gapless metal channel ----------
def transmission(w_cells, out):
    """w = energy minus midgap in each cell; out = outgoing spinor."""
    a, b = complex(out[0]), complex(out[1])
    flux = 2 * (a.conjugate() * b).real
    for w in w_cells[::-1]:
        kq = np.sqrt(complex(Delta**2 - w**2)) / hbar_v
        c, s = np.cosh(kq * h), np.sinh(kq * h) / kq
        a, b = (c * a - 1j * (w + Delta) / hbar_v * s * b,
                c * b - 1j * (w - Delta) / hbar_v * s * a)
    incoming, reflected = abs(a + b)**2 / 2, abs(a - b)**2 / 2
    assert abs(incoming - reflected - flux) < 1e-8 * incoming
    return flux / incoming


t6 = transmission(np.zeros(200), (1, 1))
t9 = transmission(np.zeros(300), (1, 1))
assert abs(np.log(t6 / t9) * l / (100 * h) - 1) < 0.01   # midgap decay length

w_far = -(u0 + delta)
hole_out = (-np.sqrt(w_far**2 - Delta**2), w_far - Delta)
z_long = (np.arange(2000) + 0.5) * h
tube_long = np.concatenate([u_tube, tube_level(z_long[N:])])
arr_long = np.concatenate([u_arr, np.full(2000 - N, u_arr[-1])])
T_tube = {n: transmission(-(tube_long[:n] + delta), hole_out)
          for n in (400, 800, 2000)}
T_arr = {n: transmission(-(arr_long[:n] + delta), hole_out)
         for n in (400, 800)}
rate = 2 * np.sqrt(Delta**2 - (u_arr[-1] + delta)**2) / hbar_v
rate_num = np.log(T_arr[400] / T_arr[800]) / (400 * h)
assert abs(rate_num / rate - 1) < 0.01
assert abs(T_tube[800] / T_tube[400] - 1) < 0.1
assert T_tube[800] > 1e3 * T_arr[800]

# ---------- worked example ----------
hump = u0 - tube_long
width = z_long[hump > delta].max()
barrier = Delta - u_arr[-1]
print(f"tube radius R = {R:.2f} nm, band velocity = {velocity:.1e} m/s")
print(f"hbar*v = {hbar_v:.4f} eV nm")
print(f"half gap Delta = bare level u0 = {Delta:.4f} eV")
print(f"gap-state decay length l = {l:.3f} nm")
print(f"gap-state density D1 = {D1:.2f} per eV per nm")
print(f"e^2/eps0 = {C:.3f} eV nm")
print(f"array pitch = {pitch:.2f} nm, cell area A = {A:.2f} nm^2")
print(f"temperature = {temperature:.0f} K, kT = delta = {delta:.5f} eV")
print(f"kappa = {kappa:.4f} per nm, 2*kappa*l = {2*kappa*l:.4f}")
print(f"kernel test, array: modes {fourier:.5f}, direct {direct:.5f} per nm")
print(f"S far, homogeneous planar, Bessel formula = {S_bessel:.5f}")
print(f"S far, homogeneous planar, numerical = {S_hom:.5f}")
print(f"S far, tube array of pitch {pitch:.1f} nm = {S_arr:.5f}")
print(f"S far, tube array of pitch {wide_pitch:.1f} nm = {S_wide:.5f}")
for zz in (0.5, 1.0, 2.0, 5.0, 10.0):
    st = np.interp(zz, z, u_tube) / u0
    sa = np.interp(zz, z, u_arr) / u0
    print(f"z = {zz:4.1f} nm: S tube = {st:.4f}, S array = {sa:.4f}")
print(f"z = 20.0 nm: S tube = {S_tube_20:.5f}")
print(f"smallest S on the tube = {u_tube.min()/u0:.4f}"
      f" at z = {z[u_tube.argmin()]:.2f} nm")
print(f"gap-state charge on the tube = {q.sum():.4f} e")
print(f"tube dipole with image p = {p:.4f} e nm")
print(f"tail coefficient e*p/(4 pi eps0) = {tail:.4f} eV nm^2")
print(f"shift at 40 nm: full {1e3*(u0-tube_level(40.0)[0]):.5f} meV,"
      f" dipole {1e3*tail/1600:.5f} meV")
print(f"tube barrier: height above bare edge = {hump.max():.4f} eV")
print(f"tube barrier: exceeds kT out to z = {width:.2f} nm")
print(f"same width from the dipole tail = {np.sqrt(tail/delta):.2f} nm")
print(f"array: persistent hole barrier = {barrier:.4f} eV")
print(f"array: Boltzmann factor of barrier = {np.exp(-barrier/delta):.3e}")
for zz, val in bundle.items():
    print(f"bundle radius {B:.0f} nm, z = {zz:.0f} nm:"
          f" potential / full step = {val:.4f}")
for n in (400, 800):
    print(f"region {n*h:.0f} nm: transmission tube = {T_tube[n]:.4f},"
          f" array = {T_arr[n]:.3e}")
print(f"region 60 nm: transmission tube = {T_tube[2000]:.4f}")
print(f"array decay rate: numerical {rate_num:.4f},"
      f" formula {rate:.4f} per nm")
print("no test failed")
```

Printed output:

```
tube radius R = 0.60 nm, band velocity = 8.0e+05 m/s
hbar*v = 0.5266 eV nm
half gap Delta = bare level u0 = 0.2925 eV
gap-state decay length l = 0.900 nm
gap-state density D1 = 1.00 per eV per nm
e^2/eps0 = 18.095 eV nm
array pitch = 1.60 nm, cell area A = 2.56 nm^2
temperature = 300 K, kT = delta = 0.02585 eV
kappa = 2.6586 per nm, 2*kappa*l = 4.7856
kernel test, array: modes 0.23450, direct 0.23450 per nm
S far, homogeneous planar, Bessel formula = 0.04444
S far, homogeneous planar, numerical = 0.04441
S far, tube array of pitch 1.6 nm = 0.05258
S far, tube array of pitch 5.0 nm = 0.67751
z =  0.5 nm: S tube = 0.5276, S array = 0.3355
z =  1.0 nm: S tube = 0.5278, S array = 0.1820
z =  2.0 nm: S tube = 0.6631, S array = 0.0870
z =  5.0 nm: S tube = 0.9221, S array = 0.0537
z = 10.0 nm: S tube = 0.9840, S array = 0.0526
z = 20.0 nm: S tube = 0.99620
smallest S on the tube = 0.5140 at z = 0.70 nm
gap-state charge on the tube = 0.1628 e
tube dipole with image p = 0.3049 e nm
tail coefficient e*p/(4 pi eps0) = 0.4390 eV nm^2
shift at 40 nm: full 0.27525 meV, dipole 0.27440 meV
tube barrier: height above bare edge = 0.1422 eV
tube barrier: exceeds kT out to z = 4.72 nm
same width from the dipole tail = 4.12 nm
array: persistent hole barrier = 0.2772 eV
array: Boltzmann factor of barrier = 2.208e-05
bundle radius 40 nm, z = 5 nm: potential / full step = 0.8759
bundle radius 40 nm, z = 40 nm: potential / full step = 0.2927
bundle radius 40 nm, z = 200 nm: potential / full step = 0.0194
region 12 nm: transmission tube = 0.0831, array = 3.430e-06
region 24 nm: transmission tube = 0.0859, array = 6.345e-12
region 60 nm: transmission tube = 0.0871
array decay rate: numerical 1.1000, formula 1.1000 per nm
no test failed
```
